# How does a neutral molecule's axial quadrupole depend on the origin?

## Question

I am working on long-range forces between precursor molecules in the gas phase, and I am stuck on this exercise: "Show that moving the origin along the axis of a neutral dipolar molecule changes its axial traceless quadrupole by minus twice the displacement times the dipole moment."

I use

$$\Theta=\frac12\sum_i q_i\,(3z_i^2-r_i^2),\qquad \mu=\sum_i q_i z_i .$$

I replaced $z_i$ by $z_i-d$ in the term $3z_i^2$ and got a change of $-3d\mu$, not $-2d\mu$. A friend with other lecture notes gets $-4d\mu$. Who is right?

I also don't see how the answer can make sense. If the quadrupole depends on where I put the origin, how can it enter a force between real molecules? And where does the word "neutral" matter?

## Answer

The exercise is right for your definition. Your $-3d\mu$ comes from leaving $r_i^2$ unchanged, although it also contains $z_i$. Your friend's $-4d\mu$ is right if those notes define the quadrupole without the factor $\tfrac12$.

### The derivation

Let the molecular axis be $z$. The charges $q_i$ stay where they are, and the origin moves by $d$ along $+z$. A charge that had coordinates $(x_i,y_i,z_i)$ now has

$$x_i'=x_i,\qquad y_i'=y_i,\qquad z_i'=z_i-d .$$

The minus sign is there because an origin that moves up sees every charge lower down. If you move the molecule by $+d$ past a fixed origin instead, then $z_i'=z_i+d$, and every term linear in $d$ below changes sign.

Before shifting anything, write out $r_i^2=x_i^2+y_i^2+z_i^2$:

$$3z_i^2-r_i^2=2z_i^2-x_i^2-y_i^2 .$$

The definition becomes

$$\Theta=\frac12\sum_i q_i\,(2z_i^2-x_i^2-y_i^2).$$

All the dependence on $z$ is now in one place. About the new origin,

$$\Theta(d)=\frac12\sum_i q_i\left[2(z_i-d)^2-x_i^2-y_i^2\right].$$

Expand the square, $2(z_i-d)^2=2z_i^2-4dz_i+2d^2$, and collect powers of $d$:

$$\Theta(d)=\frac12\sum_i q_i(2z_i^2-x_i^2-y_i^2)-2d\sum_i q_iz_i+d^2\sum_i q_i .$$

The first sum is the old quadrupole $\Theta(0)$, the second is the old dipole $\mu$, and the third is the net charge $Q$. Hence

$$\Theta(d)=\Theta(0)-2d\mu+d^2Q .$$

For a neutral molecule $Q=0$, and

$$\boxed{\Theta(d)-\Theta(0)=-2d\mu}$$

No power of $d$ was dropped, so $d$ need not be small. For a continuous charge density, replace $\sum_i q_i$ by $\int\rho\,\mathrm dV$; the algebra is the same.

In your version, $\tfrac12\cdot3(z_i-d)^2$ gives $-3d\mu$. The missing piece is $-\tfrac12(z_i-d)^2$, hidden in $-\tfrac12r_i^2$, which gives $+d\mu$. The total is $-2d\mu$. Without the prefactor $\tfrac12$ everything doubles, which is your friend's result.

### What neutrality and axial symmetry do

Neutrality does two jobs. It removes $d^2Q$, and it makes "the dipole moment" a definite quantity:

$$\mu(d)=\sum_i q_i(z_i-d)=\mu-dQ .$$

With $Q=0$ the dipole is the same about every origin, so the rule does not need to say which origin $\mu$ refers to.

Axial symmetry was not used in the derivation. Its role is to let one number describe the whole quadrupole. The transverse components are then equal, and since the trace vanishes, $\Theta_{xx}=\Theta_{yy}=-\Theta/2$.

The restriction to moves along the axis does matter. Suppose the origin moves sideways by $a$ along $x$. Then

$$\Theta_{zz}'=\frac12\sum_i q_i\left[2z_i^2-(x_i-a)^2-y_i^2\right]
=\Theta_{zz}+a\sum_i q_ix_i-\frac{a^2}{2}Q .$$

For a neutral axial molecule both extra terms vanish, because the transverse dipole is zero by symmetry. The component $\Theta_{xz}=\tfrac32\sum_i q_ix_iz_i$, however, changes from zero to

$$\Theta_{xz}'=\frac32\sum_i q_i(x_i-a)z_i=-\frac32a\mu .$$

About an off-axis origin, one number no longer describes the quadrupole.

Two cases follow from the boxed result. If $\mu=0$ as well as $Q=0$, the quadrupole is the same about every origin on the axis. If $\mu\neq0$, there is one point on the axis where it vanishes. Setting $\Theta(0)-2d_0\mu=0$ gives

$$d_0=\frac{\Theta(0)}{2\mu}.$$

So a quadrupole quoted for a neutral dipolar molecule needs its origin stated.

### Why the forces do not depend on your choice

Put the molecule in an external field that is symmetric about $z$. Let the field on the axis be $F$ at the origin, with uniform gradient $F'$. The external potential is

$$\phi_{\rm ext}=\phi_0-Fz-\frac{F'}2\left(z^2-\frac{x^2+y^2}{2}\right).$$

The transverse part is required by Laplace's equation: the second derivatives are $-F'$ along $z$ and $+F'/2$ along each of $x$ and $y$, which add to zero. Multiply by $q_i$ and sum. The bracket gives $\sum_i q_i[z_i^2-(x_i^2+y_i^2)/2]=\Theta$, and $Q\phi_0=0$, so

$$U=-\mu F-\frac12\Theta F' .$$

Now use the origin at $d$. The field there is $F+dF'$, and the gradient is unchanged:

$$U=-\mu(F+dF')-\frac12(\Theta-2d\mu)F'
=-\mu F-\frac12\Theta F' .$$

The two terms in $d\mu F'$ cancel. The dipole term alone depends on where you evaluate the field, and the quadrupole compensates. The energy, and therefore the force, is the same.

The potential that the molecule produces behaves in the same way. At a point on the positive $z$ axis, outside the charge and a distance $R$ from the first origin,

$$\phi=\frac1{4\pi\varepsilon_0}\left(\frac{\mu}{R^2}+\frac{\Theta}{R^3}+\dots\right).$$

From the new origin, the distance to the same point is $R-d$. For $|d|<R$,

$$\frac{\mu}{(R-d)^2}=\frac{\mu}{R^2}+\frac{2d\mu}{R^3}+\frac{3d^2\mu}{R^4}+\dots,$$

$$\frac{\Theta-2d\mu}{(R-d)^3}=\frac{\Theta-2d\mu}{R^3}+\frac{3d(\Theta-2d\mu)}{R^4}+\dots .$$

At order $R^{-3}$ the terms $\pm2d\mu$ cancel. If you stop at the quadrupole, the new estimate minus the old one begins with

$$\Delta\phi=\frac{1}{4\pi\varepsilon_0}\,\frac{3d(\Theta-d\mu)}{R^4}+\dots,$$

because $3d^2\mu+3d\Theta-6d^2\mu=3d(\Theta-d\mu)$. The change of the octupole cancels this remainder, and so on up the series. A truncated series depends on the origin; the full potential does not.

### A real molecule: GaCl

Gallium monochloride carries gallium to the growing crystal in hydride vapour phase epitaxy. I put Ga at $z=0$ and Cl at $z=0.220$ nm, a round value for the bond length. The charge density comes from Hartree–Fock theory in the def2-TZVPPD basis. The dipole is

$$\mu=-7.61\times10^{-30}\ \mathrm{C\,m}\quad(-2.28\ \mathrm D).$$

The negative sign means that it points from Cl towards Ga, from negative to positive charge. Integrating the density afresh about three origins gives:

| Origin | $d$ (nm) | $\Theta$ ($10^{-40}$ C m²) |
|---|---:|---:|
| Ga nucleus | 0 | −32.52 |
| centre of mass | 0.0742 | −21.24 |
| Cl nucleus | 0.220 | +0.97 |

I keep these digits to check the rule; the physical accuracy is lower, as discussed below. From Ga to Cl the integrals change by

$$0.97-(-32.52)=33.49$$

in units of $10^{-40}$ C m². The rule gives

$$-2d\mu=-2(0.220\times10^{-9}\ \mathrm m)(-7.6117\times10^{-30}\ \mathrm{C\,m})
=33.49\times10^{-40}\ \mathrm{C\,m^2},$$

or 10.04 D Å. The change is positive because $d>0$ and $\mu<0$. For the move to the centre of mass, both routes give $11.29\times10^{-40}$ C m².

There is also a check that uses no moment integrals. On a sphere of radius $R$ around an origin, outside the charge, the potential of an axial molecule is a sum of Legendre polynomials $P_l(u)$ with $u=\cos\theta$, and the $l=2$ term is $\Theta P_2(u)/(4\pi\varepsilon_0R^3)$. Since $\int_{-1}^{1}P_2^2\,\mathrm du=2/5$ and different $P_l$ are orthogonal,

$$\Theta=4\pi\varepsilon_0\,\frac{5R^3}{2}\int_{-1}^{1}\phi(R,u)\,P_2(u)\,\mathrm du .$$

With $R=1.30$ nm, spheres centred on Ga and on Cl give quadrupoles that differ by $33.49\times10^{-40}$ C m², the same change again.

The quadrupole vanishes at

$$d_0=\frac{-32.52\times10^{-40}}{2(-7.612\times10^{-30})}\ \mathrm m=0.214\ \mathrm{nm},$$

close to the Cl nucleus. Two opposite point charges would behave differently. With $+\delta$ at $0$ and $-\delta$ at $b$, you have $\mu=-\delta b$ and $\Theta(0)=-\delta b^2$, so $d_0=b/2$, the bond midpoint. The computed density is therefore not well described by one point charge on each nucleus, but the origin rule holds for both.

### What the origin does to an estimate

Take a point on the axis 5.00 nm from Ga, on the Cl side. It is 4.78 nm from Cl. The full Hartree–Fock potential there is −2.976 mV. The truncated series give:

| Terms kept | Origin Ga (mV) | Origin Cl (mV) |
|---|---:|---:|
| dipole | −2.736 | −2.994 |
| dipole + quadrupole | −2.970 | −2.986 |

With the dipole alone, the two origins disagree by 0.258 mV. With the quadrupole, the disagreement falls to 0.016 mV. The leading remainder derived above accounts for most of it. In units of $10^{-40}$ C m²,

$$\Theta-d\mu=-32.52+16.75=-15.77,$$

and therefore

$$\Delta\phi\approx(8.988\times10^9)\,
\frac{3(0.220\times10^{-9})(-15.77\times10^{-40})}{(5.00\times10^{-9})^4}\ \mathrm V
=-0.015\ \mathrm{mV}.$$

The dipole estimate from Cl is already within 0.6% of the full potential, while the one from Ga is off by 8%. The reason is that $\Theta$ about Cl is nearly zero in this calculation. The dipole itself is the same in both.

### What changes for an ion

Remove one electron from the highest occupied orbital of GaCl and keep all orbitals fixed. This is a frozen-orbital model of GaCl⁺, with $Q=+e$. The dipole is now $-6.56\times10^{-30}$ C m about Ga but $-41.80\times10^{-30}$ C m about Cl; the difference is $-dQ$. These values illustrate the rule and are not accurate for the real ion: if the orbitals are allowed to relax (unrestricted Hartree–Fock, same basis and bond length), the dipole about Ga is only $-1.5\times10^{-30}$ C m.

From Ga to Cl, the quadrupole changes by $106.4\times10^{-40}$ C m². In the same units, the neutral rule with the dipole about Ga gives only 28.9. The missing part is

$$d^2Q=(0.220\times10^{-9}\ \mathrm m)^2(1.602\times10^{-19}\ \mathrm C)
=77.5\times10^{-40}\ \mathrm{C\,m^2},$$

and $28.9+77.5=106.4$. For an ion you can instead choose the origin $d=\mu/Q$, where the dipole vanishes. A neutral dipolar molecule has no such point.

### How far to trust the numbers for a real reactor

The origin rule is an identity for any given neutral charge distribution. The values of $\mu$ and $\Theta$ depend on the model:

- **Basis set.** Going to def2-QZVPPD changes $\mu$ by 0.3% and $\Theta$ about Ga by 0.9%, relative to the values above. With aug-cc-pVTZ, a basis of another family, the changes are 1.0% and 1.3%. The small $\Theta$ about Cl is less settled: it falls by 21% in def2-QZVPPD and by 8% in aug-cc-pVTZ.
- **Electronic method.** At the same geometry and in the same basis, the PBE0 functional changes $\mu$ by only 0.4%, but it moves $\Theta$ about Ga from $-32.5$ to $-27.9$ (in $10^{-40}$ C m²), or 14%. The zero of the quadrupole then moves from 0.214 to 0.182 nm, so its closeness to Cl is not a firm property of the molecule. The dipole is less fixed than the 0.4% suggests: second-order perturbation theory (MP2) in the smaller def2-SVPD basis lowers its magnitude by 3% from the Hartree–Fock value in that basis. These comparisons are not an error bound.
- **Vibration.** The growth temperature depends on the crystal; I take 1100 K as a round value. A classical harmonic estimate, with Hartree–Fock derivatives taken at 0.220 nm in the smaller def2-SVPD basis, gives an rms bond change of 0.0084 nm and a dipole fluctuation of about $2.3\times10^{-30}$ C m. Both are too low for this model, mainly because its energy minimum lies at 0.226 nm, where the bond is softer: the same harmonic estimate made there gives 0.0096 nm and $2.6\times10^{-30}$ C m. A classical average over the Hartree–Fock curve in that basis, for bond lengths from 0.185 to 0.315 nm, gives about 0.010 nm and $2.7\times10^{-30}$ C m. The dipole depends steeply on the bond length: in this basis it is $-7.8\times10^{-30}$ C m at 0.220 nm but $-9.4\times10^{-30}$ C m at 0.226 nm. The dipole fluctuation is 27% of the average dipole on that curve (about $-10\times10^{-30}$ C m, not the value used in the tables), and for a fixed $d$ the change $-2d\mu$ fluctuates by the same fraction. The average moves too: it is about 6% larger in magnitude than the dipole at the minimum, or 8% if the stretching caused by rotation is included. These averages are Hartree–Fock estimates; I have not repeated them with another electronic method.

Relativistic effects are left out of the values above, and they are not negligible. In an uncontracted def2-SVPD basis, a scalar relativistic (X2C) Hartree–Fock calculation gives a dipole 6% larger in magnitude than the nonrelativistic one, and a $\Theta$ about Ga 0.7% larger in magnitude. The quadrupole about Cl is a small difference of large terms, so it suffers most: it rises by about $1.9\times10^{-40}$ C m², twice the value in the table. In uncontracted def2-TZVP the three changes are 6.7%, 0.6% and $2.0\times10^{-40}$ C m².

The distance of 5 nm is also realistic in one sense: at 1100 K and 1 atm, an ideal gas has one molecule per cube of side 5.3 nm. That counts all molecules, including the carrier gas, so GaCl molecules diluted in it are farther apart. The potentials above belong to one fixed orientation. In the reactor the molecules rotate, and if all orientations are equally likely, the dipole and quadrupole potentials at a fixed point average to zero. The millivolt values therefore describe an instantaneous potential, not a steady one.

The numerical output below gives the main values with more digits.

## Numbers as computed

```
GaCl, HF/def2-TZVPPD, density fitted; z from Ga to Cl
bond length (input): 0.2200 nm
centre of mass from Ga: 0.0742 nm
dipole mu: -7.6117 1e-30 C m
dipole mu, converted: -2.2819 D
Theta about Ga: -32.5247 1e-40 C m^2
Theta about centre of mass: -21.2358 1e-40 C m^2
Theta about Cl: 0.9670 1e-40 C m^2
change Ga to centre of mass: 11.2888 1e-40 C m^2
rule -2 d mu, same move: 11.2888 1e-40 C m^2
change Ga to Cl: 33.4917 1e-40 C m^2
rule -2 d mu, same move: 33.4917 1e-40 C m^2
change Ga to Cl, converted: 10.0406 D angstrom
zero-Theta origin from Ga: 0.2136 nm
sphere radius for potential: 1.30 nm
mu from potential, about Ga: -7.6117 1e-30 C m
Theta from potential, about Ga: -32.5247 1e-40 C m^2
Theta from potential, about Cl: 0.9670 1e-40 C m^2
change from potential: 33.4917 1e-40 C m^2
ion: mu about Ga: -6.5571 1e-30 C m
ion: mu about Cl: -41.8049 1e-30 C m
ion: change of Theta Ga to Cl: 106.3964 1e-40 C m^2
ion: -2 d mu with mu about Ga: 28.8511 1e-40 C m^2
ion: remaining term: 77.5453 1e-40 C m^2
ion: d^2 Q: 77.5453 1e-40 C m^2
axial field point from Ga: 5.00 nm
full potential there: -2.9763 mV
dipole only, origin Ga: -2.7364 mV
dipole only, origin Cl: -2.9941 mV
dipole + quadrupole, origin Ga: -2.9703 mV
dipole + quadrupole, origin Cl: -2.9862 mV
spread, dipole only: 0.2577 mV
spread, dipole + quadrupole: 0.0159 mV
basis shift TZVPPD to QZVPPD, mu: -0.0225 1e-30 C m
basis shift, Theta about Ga: -0.2993 1e-40 C m^2
fitting error (SVPD), mu: -0.00046 1e-30 C m
fitting error (SVPD), Theta: -0.00170 1e-40 C m^2
PBE0 minus HF, mu: -0.0340 1e-30 C m
PBE0 minus HF, Theta about Ga: 4.6270 1e-40 C m^2
temperature of use (rough): 1100 K
gas spacing at 1 atm: 5.31 nm
bond force constant (HF/SVPD): 213.0 N/m
thermal rms bond change: 0.0084 nm
thermal rms change of mu: 2.2777 1e-30 C m
thermal rms change of Theta (Ga): 4.4860 1e-40 C m^2
```
